Sum rule for the material displaced by an isolated mask

STATEMENT

An isolated stripe mask of width w lies on a flat growing surface under a stagnant gas layer of thickness d. The precursor concentration is fixed at the top of the layer. The excess relative growth, integrated over all the open surface, is

E = (w Da − M)/(1 + Da), with Da = k d/D.

Here D is the diffusion coefficient, k the rate constant of uptake on the open surface, and M the relative excess gas concentration at the surface, integrated over the mask. If the flux into the top of the layer is fixed instead, E = w.

CONVENTIONS AND PREMISES

The coordinate x runs across the stripe, which covers |x| < w/2 and is unlimited along its length. The height z runs from 0 at the surface to d at the top. The state is steady. The precursor moves by diffusion alone and does not react in the gas. The open surface takes it up at the rate k n, where n is the concentration at z = 0. The mask takes up nothing, and nothing migrates along the surface. The growth is thin enough for the surface to count as flat.

The letter κ stands for k/D. The subscript ∞ marks values far from the mask, and n_s is the far concentration at the surface. The relative excess is

u(x,z) = [n(x,z) − n∞(z)]/n_s.

On the open surface, u(x,0) is also the relative excess of the growth rate. Both E and M are lengths:

E = ∫ u(x,0) dx over |x| > w/2,
M = ∫ u(x,0) dx over |x| < w/2.

PROBLEM 1. The equations for the excess

Let n = n₀ at z = d. Find n∞(z), and show that u obeys

u_xx + u_zz = 0 in the layer,
u = 0 at the top,
u_z = κu on the open surface,
u_z = −κ on the mask.

Show also that u decays exponentially along x.

Solution. Far from the mask n depends on z alone, so it is linear in z. The surface condition D n_z = k n gives n∞ = n_s(1 + κz). The top condition then gives

n_s = n₀/(1 + Da).

Both n and n∞ obey Laplace's equation and equal n₀ at the top. Their difference is therefore harmonic and vanishes there.

On the open surface both obey n_z = κn, hence u_z = κu. On the mask n_z = 0, while the far profile has the slope κn_s. Subtraction and division by n_s give u_z = −κ.

Beside the mask, u is a sum of modes exp(−μ|x|) sin[μ(d − z)]. The open-surface condition requires

μ cot(μd) = −κ.

Its smallest positive root has μd between π/2 and π. The slowest decay length 1/μ is thus finite and smaller than 2d/π. The integrals E and M exist.

PROBLEM 2. The sum rule

Derive E = (w Da − M)/(1 + Da), and find how much of the displaced material fails to reach the open surface.

Solution. Let U(z) = ∫ u(x,z) dx over all x. Inside the layer the integral of u_xx vanishes, because u_x decays on both sides. Laplace's equation leaves U″ = 0. With U(d) = 0,

U(z) = U(0)(1 − z/d), and U(0) = E + M.

The slope at the surface follows in two ways. The linear profile gives U′(0) = −(E + M)/d. The surface conditions of Problem 1 give

U′(0) = κ ∫ u dx over the open surface − κw = κ(E − w).

Equating the two and multiplying by d yields

−(E + M) = Da(E − w),
E(1 + Da) = w Da − M,

which is the sum rule.

The mask removes uptake that would have amounted to w in the same measure. The part that does not reappear on the open surface is

w − E = (w + M)/(1 + Da).

Since U′ has the same value at every height, this is also the reduction of the flux through the top, integrated over x and divided by k n_s. The raised concentration below weakens the gradient at the top, and the layer draws in less precursor.

PROBLEM 3. Bounds, and the case of fixed flux

(a) Show that 0 ≤ E ≤ w Da/(1 + Da).
(b) Replace the fixed concentration at the top by a fixed uniform flux J₀ into the layer, and show that E = w.

Solution. (a) Let p = min(u, 0), the negative part of u. It vanishes at the top and far away. Multiplying Laplace's equation by p and integrating by parts over the layer gives

∫∫ |∇p|² dx dz = −∫ p u_z dx at z = 0.

On the mask the integrand on the right contributes +κp, which is not positive. On the open surface it contributes −κp², which is not positive either. The left side is not negative, so both sides vanish. Then p is constant, and its value at the top makes it zero. Hence u ≥ 0 everywhere, so E ≥ 0 and M ≥ 0. Inserting M ≥ 0 in the sum rule gives the upper bound. Inserting E ≥ 0 gives M ≤ w Da.

(b) Far from the mask the surface must consume the supplied flux, so n_s = J₀/k. The conditions at z = 0 are those of Problem 1. At the top n and n∞ have the same slope J₀/D, so u_z = 0 there.

The lateral modes are now exp(−μ|x|) cos[μ(d − z)] with μ tan(μd) = κ. The smallest root is positive, so u again decays and its integrals exist. As before U″ = 0, but now U′(d) = 0, which makes U′ zero at every height. At the surface this reads κ(E − w) = 0, so

E = w.

Neither M nor Da enters. Each unit of precursor turned away by the mask is taken up by the open surface.

PROBLEM 4. The integral M

For fixed concentration at the top, reduce M to a small set of linear equations, and show that every trial solution of this kind gives a lower bound for M.

Solution. Take the Fourier transform û(q,z) along x. Laplace's equation and u = 0 at the top give û ∝ sinh[q(d − z)], so at the surface

−û_z = q coth(qd) û.

Put v = 1 + u on the mask and v = 0 outside it. The two surface conditions of Problem 1 then merge into −u_z + κu = κv. Its transform is

û = κ v̂/[q coth(qd) + κ].

Let K be the operator that multiplies the transform of a function on the mask by κ/[q coth(qd) + κ], transforms back, and keeps the part on the mask. Then

v = 1 + Kv.

Write ⟨f,g⟩ = (1/w)∫ f g dx over the mask, so that M = w(⟨1,v⟩ − 1). Since q coth(qd) ≥ 1/d, the multiplier is at most Da/(1 + Da), which is below 1. The symmetric operator 1 − K is therefore positive, and v is unique. For any trial function a on the mask,

2⟨1,a⟩ − ⟨a,(1 − K)a⟩ = ⟨1,v⟩ − ⟨a − v,(1 − K)(a − v)⟩ ≤ ⟨1,v⟩.

The best trial function in a given set thus yields a lower bound for M and, through the sum rule, an upper bound for E.

The solution is even in x, so take a = Σ aₙ P₂ₙ(2x/w) with Legendre polynomials P. The transform of P₂ₙ(2x/w) is w(−1)ⁿ j₂ₙ(qw/2), where j denotes the spherical Bessel function. With s = qw/2 and β = κw/2,

Kₘₙ = ⟨P₂ₘ, K P₂ₙ⟩
= (−1)^(m+n) (2/π) ∫₀^∞ β j₂ₘ(s) j₂ₙ(s)/[s coth(2sd/w) + β] ds.

Because ⟨P₂ₘ,P₂ₙ⟩ = δₘₙ/(4m + 1), maximising the left side of the inequality gives

Σₙ [δₘₙ/(4m + 1) − Kₘₙ] aₙ = δₘ₀,
M = w(a₀ − 1).

With the constant function alone, M = w K₀₀/(1 − K₀₀). Each added polynomial can raise this value but cannot lower it.

PROBLEM 5. InGaAsP waveguide growth beside a stripe mask

A model InGaAsP waveguide layer grows beside an isolated mask of width 30 µm. Far from the mask it is 300 nm thick, and gallium makes up the fraction g = 0.28 of its group III atoms. The layer of gas has an assumed thickness d = 500 µm. The assumed lengths D/k are 20 µm for the indium precursor and 100 µm for the gallium precursor. Arsenic and phosphorus are supplied in excess, so that group III uptake sets the growth rate. The solid volume per group III atom is taken as constant.

Find the extra cross-section of waveguide material on each side of the mask and its gallium fraction, first for fixed concentrations at the top and then for fixed fluxes.

Solution. The two precursors diffuse independently, and each obeys its own sum rule. The local thickness on the open surface is

h(x) = h₀[1 + (1 − g)u_In(x,0) + g u_Ga(x,0)].

Integrating the excess over both sides gives the total extra cross-section

A = h₀[(1 − g)E_In + g E_Ga].

The gallium fraction of this extra material is

g_extra = g E_Ga/[(1 − g)E_In + g E_Ga].

The equations of Problem 4 are solved with P₀, P₂ and P₄, with the integrals taken up to s = 30. For either precursor, the step from two polynomials to three changes M by a relative amount below 0.001. Since j₀² ≤ 1/s² and coth ≥ 1, the part of K₀₀ beyond an upper limit S is at most β/(πS²), which here is below the same fraction of K₀₀. The results for fixed concentrations are:

Indium precursor
Da = 25
M = 29.4 µm
E = 27.7 µm
slowest lateral decay length = 165 µm

Gallium precursor
Da = 5
M = 8.17 µm
E = 23.6 µm
slowest lateral decay length = 188 µm

As a check on the sum rule's arithmetic for indium, w Da − M is 721 µm, and division by 1 + Da = 26 returns the listed E.

The total extra cross-section is A = 7.97 µm². By symmetry each side receives half:

A/2 = 3.99 µm².

The gallium fraction of the extra material is g_extra = 0.249, which is below the far value g. The model waveguide material displaced to the open surface is therefore richer in indium than the far layer. The cause is the smaller E of gallium: relative to its far uptake, more of the gallium turned away by the mask fails to reach the open surface.

For fixed fluxes, Problem 3 gives E_In = E_Ga = w, whatever the two lengths D/k are. The total extra cross-section becomes h₀w, so each side receives

h₀w/2 = 4.50 µm².

Its gallium fraction, taken over all the extra material, equals g. Local composition may still vary with x, because the sum rule fixes the integral of each excess and leaves its lateral profile free.